# Heating of two silicon nanoparticles during adiabatic coalescence: test program

```python
# Result under test: two equal spheres of diameter d merge adiabatically and
# warm by dT = 3*(2 - 2**(2/3))*g/(rho*c*d).
# The model leaves out grain boundaries, which would lower the rise, and
# crystallisation of amorphous particles, which would raise it.
# g: surface energy per area, rho: density, c: specific heat.
# Lengths, areas and volumes are in nm, nm2 and nm3 in the geometry functions,
# in area_i and area_f, and in names ending in _nm. Other dimensional quantities
# are in SI units unless a comment says otherwise. Rough parameters are marked.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

k = const.k
eV = const.e
g, rho, c, d = 0.8, 2330.0, 900.0, 4e-9
T0 = 900.0                       # rough silane-CVD gas temperature
pressure = const.torr            # 1 Torr, rough low-pressure reactor
gas_mass = 2.016e-3 / const.N_A  # hydrogen molecule


def spheroid_area(a, b):
    """Area from the surface-of-revolution integral; b is the polar radius."""
    def ring(t):
        return 2*np.pi*a*np.sin(t)*np.hypot(a*np.cos(t), b*np.sin(t))
    return quad(ring, 0, np.pi, epsabs=1e-10)[0]


def sphere_volume(r):
    return quad(lambda z: np.pi*(r*r - z*z), -r, r)[0]


def numerical_merger(diameter_nm, aspect=1.0):
    """Temperature rise and geometry from numerical areas and volumes."""
    r = diameter_nm/2
    volume = 2*sphere_volume(r)
    R = brentq(lambda x: sphere_volume(x) - volume, r, 2*r, xtol=1e-13)
    before = 2*spheroid_area(r, r)
    after = spheroid_area(R*aspect**(-1/3), R*aspect**(2/3))
    energy = g*(before - after)*1e-18
    capacity = rho*c*volume*1e-27
    return energy/capacity, before, after, 2*R, energy, capacity


def rise_formula(diameter):
    return 3*(2 - 2**(2/3))*g/(rho*c*diameter)


# Main result, size scaling and effect of incomplete rounding
rise = rise_formula(d)
num_rise, area_i, area_f, D_nm, energy, C = numerical_merger(4.0)
D = D_nm*1e-9
assert abs(num_rise/rise - 1) < 1e-8
assert abs(rise - 118) < 0.5
rise_10 = numerical_merger(10.0)[0]
assert abs(rise_10/rise_formula(10e-9) - 1) < 1e-8
for aspect in (0.5, 0.8, 1.2, 1.5, 2.0):
    assert numerical_merger(4.0, aspect)[0] < rise
rise_long = numerical_merger(4.0, 2.0)[0]

# Free-molecular cooling: formula against velocity integrals.
# Full thermal accommodation is assumed; weaker exchange cools more slowly.
mean_speed = np.sqrt(8*k*T0/(np.pi*gas_mass))
h_gas = pressure*mean_speed/(4*k*T0)*3*k
thermal_speed = np.sqrt(2*k*T0/gas_mass)
flux_integral = quad(lambda u: u*np.exp(-u*u)/np.sqrt(np.pi), 0, np.inf)[0]
number_flux = pressure/(k*T0)*thermal_speed*flux_integral
top = quad(lambda x: x**5*np.exp(-x*x), 0, np.inf)[0]
bottom = quad(lambda x: x**3*np.exp(-x*x), 0, np.inf)[0]
flux_energy = top/bottom         # mean kinetic energy in units of kT
h_numeric = number_flux*k*(flux_energy + 1)  # two rotational modes add kT
assert abs(h_numeric/h_gas - 1) < 1e-7
tau = rho*c*D/(6*h_gas)
tau_initial_area = C/(h_gas*area_i*1e-18)
assert abs(C/(h_gas*area_f*1e-18)/tau - 1) < 1e-8
gas_diameter = 0.3e-9            # rough molecular collision diameter
free_path = k*T0/(np.sqrt(2)*np.pi*gas_diameter**2*pressure)
assert free_path > 100*D

# Peak temperature when energy is released uniformly over a finite time
release_times = np.array([0.1e-6, 1e-6, 10e-6])
peaks = []
for release in release_times:
    ratio = release/tau
    peak = rise*(1 - np.exp(-ratio))/ratio
    solution = solve_ivp(lambda s, y: [rise - ratio*y[0]], (0, 1), [0.0],
                         rtol=1e-9, atol=1e-9)
    assert abs(solution.y[0, -1] - peak) < 1e-5
    peaks.append(peak)

# Surface entropy: solve the energy balance obtained from a free energy
slope = -1e-4                    # rough d(gamma)/dT, J/(m2 K)
entropy_rise = rise*(1 - T0*slope/g)


def internal_energy(T, area):
    """Internal energy divided by heat capacity, in kelvin."""
    def free_over_T(x):
        gamma = g + slope*(x - T0)
        return -(np.log(x) - 1) + gamma*area/(C*x)
    step = 0.1
    derivative = (free_over_T(T+step) - free_over_T(T-step))/(2*step)
    return -T*T*derivative


initial_U = internal_energy(T0, area_i*1e-18)
T_entropy = brentq(lambda T: internal_energy(T, area_f*1e-18) - initial_U,
                   T0, T0 + 400)
assert abs(T_entropy - T0 - entropy_rise) < 0.01

# Curvature-dependent surface energy
delta = 0.1e-9                   # rough magnitude; sign is uncertain
curvature_shift = -rise*(4*delta/d)*(2 - 2**(1/3))/(2 - 2**(2/3))
e_initial = g*(1 - 4*delta/d)*area_i*1e-18
e_final = g*(1 - 4*delta/D)*area_f*1e-18
assert abs((e_initial - e_final)/C - rise - curvature_shift) < 1e-6

# Hydrogen expelled from a shrinking surface at fixed coverage.
# This applies only if the hydrogen desorbs during the merger. At these
# temperatures desorption is much slower than a microsecond merger.
site_density = 7e18              # rough sites per m2
bond_cost = 1.0*eV               # rough net desorption energy per H atom
coverage = 0.1
expelled = coverage*site_density*(area_i - area_f)*1e-18
hydrogen_shift = -expelled*bond_cost/C
cancel_coverage = g/(site_density*bond_cost)
assert abs(hydrogen_shift + rise*coverage/cancel_coverage) < 1e-6

# Laplace pressure: full thermoelastic balance against the small-strain formula
K = 100e9                        # rough bulk modulus
alpha = 1.2e-5                   # rough volume expansion coefficient
P1, P2 = 4*g/d, 4*g/D
elastic_shift = -((P1**2 - P2**2)/(2*K) + alpha*T0*(P1 - P2))/(rho*c)


def strained_energy(T, diameter):
    area_density = 6/diameter
    def force(s):
        surface = 2/3*g*area_density*(1+s)**(-1/3)
        return K*s - K*alpha*(T-T0) + surface
    s = brentq(force, -0.05, 0.05, xtol=1e-14)
    heat = (rho*c - K*alpha**2*T0)*T
    strain = K*s*s/2 + K*alpha*T0*s
    return heat + strain + g*area_density*(1+s)**(2/3)


strain_initial = strained_energy(T0, d)
T_strain = brentq(lambda T: strained_energy(T, D) - strain_initial,
                  T0, T0 + 300)
# Tolerance covers omitted second-order strain and thermal-expansion terms.
assert abs(T_strain - T0 - rise - elastic_shift) < 0.1

# Collision heating and canonical temperature spread
collision_rise = 2*k*T0/C
assert abs(flux_energy*k*T0/C - collision_rise) < 1e-7
temperature_spread = T0*np.sqrt(k/C)
N = C/k
x = np.linspace(0.9, 1.1, 20001)
log_weight = (N-1)*np.log(x) - N*x
weight = np.exp(log_weight - log_weight.max())
mean = np.sum(x*weight)/np.sum(weight)
spread = np.sqrt(np.sum((x-mean)**2*weight)/np.sum(weight))
assert abs(T0*spread/temperature_spread - 1) < 1e-3

# Radiation: generous small-particle absorption at the Wien wavelength
wien = const.physical_constants['Wien wavelength displacement law constant'][0]


def radiated_flux(T):
    absorption = 4*np.pi*D*T/wien
    return absorption*const.sigma*T**4


h_rad = 5*radiated_flux(T0)/T0
h_rad_numeric = (radiated_flux(T0+0.1) - radiated_flux(T0-0.1))/0.2
assert abs(h_rad_numeric/h_rad - 1) < 1e-6

# Pessimistic melting floor for crystalline silicon at the g used here:
# liquid particle assigned no surface energy. A larger g lowers the floor.
bulk_melting = 1690.0            # rough, K
latent = 1.8e6                   # rough, J/kg
melting_floor = bulk_melting*(1 - 6*g/(rho*latent*d))
mass_one = rho*sphere_volume(2.0)*1e-27
area_one = spheroid_area(2.0, 2.0)*1e-18


def melting_balance(T):
    return (mass_one*latent*(1-T/bulk_melting) - g*area_one)/(mass_one*latent)


assert abs(brentq(melting_balance, 300, 1690) - melting_floor) < 1e-6
highest = T0 + entropy_rise + abs(curvature_shift)
assert highest < melting_floor

print(f"Initial diameter: {d*1e9:.2f} nm")
print(f"Surface energy: {g:.2f} J/m2")
print(f"Density: {rho:.0f} kg/m3")
print(f"Specific heat: {c:.0f} J/(kg K)")
print(f"Final diameter: {D_nm:.3f} nm")
print(f"Initial total area: {area_i:.2f} nm2")
print(f"Final area: {area_f:.2f} nm2")
print(f"Area lost: {area_i-area_f:.2f} nm2")
print(f"Fraction of area lost: {(area_i-area_f)/area_i:.4f}")
print(f"Released energy: {energy/eV:.2f} eV")
print(f"Released energy: {energy:.4e} J")
print(f"Pair heat capacity: {C/eV:.4f} eV/K")
print(f"Pair heat capacity: {C:.4e} J/K")
print(f"Adiabatic temperature rise: {rise:.2f} K")
print(f"Rise for 10 nm initial diameter: {rise_10:.2f} K")
print(f"Rise for final spheroid of aspect 2: {rise_long:.2f} K")
print(f"Rough gas temperature: {T0:.0f} K")
print(f"Final particle temperature: {T0+rise:.1f} K")
print(f"Rough gas pressure: {pressure/const.torr:.1f} Torr")
print(f"Hydrogen mean speed: {mean_speed:.0f} m/s")
print(f"Rough gas mean free path: {free_path*1e6:.0f} um")
print(f"Gas heat-transfer coefficient: {h_gas:.1f} W/(m2 K)")
print(f"Cooling time, final area: {tau*1e6:.2f} us")
print(f"Cooling time, two separate spheres: {tau_initial_area*1e6:.2f} us")
for release, peak in zip(release_times, peaks):
    print(f"Peak rise, release in {release*1e6:.1f} us: {peak:.2f} K")
print(f"Rough surface-energy slope: {slope:.1e} J/(m2 K)")
print(f"Rise if 0.8 J/m2 is free energy: {entropy_rise:.2f} K")
print(f"Assumed curvature length: {delta*1e9:.2f} nm")
print(f"Shift for positive curvature length: {curvature_shift:.2f} K")
print(f"Rough hydrogen site density: {site_density*1e-18:.1f} per nm2")
print(f"Rough desorption cost per H: {bond_cost/eV:.1f} eV")
print(f"Assumed hydrogen coverage: {coverage:.2f}")
print(f"Expelled hydrogen: {expelled:.1f} atoms")
print(f"Shift from expelled hydrogen: {hydrogen_shift:.2f} K")
print(f"Coverage that cancels heating if hydrogen desorbs in time: {cancel_coverage:.2f}")
print(f"Rough bulk modulus: {K*1e-9:.0f} GPa")
print(f"Rough volume expansion coefficient: {alpha:.1e} 1/K")
print(f"Initial Laplace pressure: {P1*1e-9:.3f} GPa")
print(f"Final Laplace pressure: {P2*1e-9:.3f} GPa")
print(f"Shift from pressure relaxation: {elastic_shift:.2f} K")
print(f"Upper collision heating estimate: {collision_rise:.2f} K")
print(f"Canonical temperature spread: {temperature_spread:.2f} K")
print(f"Radiation/gas cooling ratio: {h_rad/h_gas:.4f}")
print(f"Rough bulk melting temperature: {bulk_melting:.0f} K")
print(f"Rough latent heat: {latent*1e-6:.1f} MJ/kg")
print(f"Pessimistic melting floor: {melting_floor:.0f} K")
print(f"Temperature with upward corrections: {highest:.0f} K")
print("all assertions hold")
```

Output:

```
Initial diameter: 4.00 nm
Surface energy: 0.80 J/m2
Density: 2330 kg/m3
Specific heat: 900 J/(kg K)
Final diameter: 5.040 nm
Initial total area: 100.53 nm2
Final area: 79.79 nm2
Area lost: 20.74 nm2
Fraction of area lost: 0.2063
Released energy: 103.56 eV
Released energy: 1.6592e-17 J
Pair heat capacity: 0.8772 eV/K
Pair heat capacity: 1.4054e-19 J/K
Adiabatic temperature rise: 118.05 K
Rise for 10 nm initial diameter: 47.22 K
Rise for final spheroid of aspect 2: 83.20 K
Rough gas temperature: 900 K
Final particle temperature: 1018.1 K
Rough gas pressure: 1.0 Torr
Hydrogen mean speed: 3074 m/s
Rough gas mean free path: 233 um
Gas heat-transfer coefficient: 341.6 W/(m2 K)
Cooling time, final area: 5.16 us
Cooling time, two separate spheres: 4.09 us
Peak rise, release in 0.1 us: 116.92 K
Peak rise, release in 1.0 us: 107.31 K
Peak rise, release in 10.0 us: 52.12 K
Rough surface-energy slope: -1.0e-04 J/(m2 K)
Rise if 0.8 J/m2 is free energy: 131.34 K
Assumed curvature length: 0.10 nm
Shift for positive curvature length: -21.18 K
Rough hydrogen site density: 7.0 per nm2
Rough desorption cost per H: 1.0 eV
Assumed hydrogen coverage: 0.10
Expelled hydrogen: 14.5 atoms
Shift from expelled hydrogen: -16.55 K
Coverage that cancels heating if hydrogen desorbs in time: 0.71
Rough bulk modulus: 100 GPa
Rough volume expansion coefficient: 1.2e-05 1/K
Initial Laplace pressure: 0.800 GPa
Final Laplace pressure: 0.635 GPa
Shift from pressure relaxation: -1.41 K
Upper collision heating estimate: 0.18 K
Canonical temperature spread: 8.92 K
Radiation/gas cooling ratio: 0.0119
Rough bulk melting temperature: 1690 K
Rough latent heat: 1.8 MJ/kg
Pessimistic melting floor: 1206 K
Temperature with upward corrections: 1053 K
all assertions hold
```
